# Mean amorphous fraction for tracks of random area: test program

```python
"""Mean amorphous fraction for independent direct-impact ion tracks.

Result under test: f = 1 - exp(-fluence * mean_area), for any distribution
of track areas with the same mean, if impacts are Poisson and the track areas
are independent of each other and of position.
Symbols: fluence = ions per nm^2, area = amorphous cross-section of one track
at a fixed depth in nm^2, f = amorphous area fraction at that depth.
The width of the area distribution does change the fluctuations of f.
Lengths are in nm; one ion per nm^2 equals 1e14 ions per cm^2.
"""
from fractions import Fraction
from itertools import product
import numpy as np
from scipy import constants
from scipy.integrate import quad, trapezoid

rng = np.random.default_rng(20417)
mean_area = 2.0
fluence_cm2 = 4.0e13
fluence = fluence_cm2 * 1e-14
mu = fluence * mean_area
f_law = 1 - np.exp(-mu)

# Exact enumeration: three ions on a ring of five cells, mean length two cells.
ring, ions = 5, 3
ring_results = []
for lengths in ([2], [1, 3], [0, 4]):
    states = [frozenset((start + j) % ring for j in range(length))
              for start in range(ring) for length in lengths]
    covered = sum(len(frozenset().union(*combo))
                  for combo in product(states, repeat=ions))
    ring_results.append(Fraction(covered, ring * len(states)**ions))
ring_law = 1 - (1 - Fraction(2, ring))**ions
assert all(value == ring_law for value in ring_results)

# Direct simulation of tracks on a periodic square surface.
side, pixels, runs = 20.0, 40, 1000
grid = (np.arange(pixels) + 0.5) * side / pixels


def simulate(draw, dose=fluence, stretched=False, halo_ratio=0.0):
    """Amorphous fraction of each simulated surface, from pixel coverage."""
    fractions = np.empty(runs)
    for k in range(runs):
        n = rng.poisson(dose * side**2)
        squares = []
        for _ in range(2):
            d = np.abs(grid[:, None] - rng.uniform(0, side, n))
            squares.append(np.minimum(d, side - d)**2)
        if stretched:  # ellipses of unchanged area, aspect ratio four
            q = rng.choice([0.25, 4.0], n)
            squares = [squares[0] / q, squares[1] * q]
        x2, y2 = (s.astype(np.float32) for s in squares)
        radius2 = (draw(n) / np.pi).astype(np.float32)
        d2 = x2[:, None, :] + y2[None, :, :]
        amorphous = (d2 < radius2).any(axis=2)
        if halo_ratio:
            outer = d2 < radius2 * np.float32(1 + halo_ratio)
            amorphous |= np.count_nonzero(outer, axis=2) >= 2
        fractions[k] = amorphous.mean()
    return fractions


def check_mean(sample, expected):
    """Agreement within 4.5 standard errors of the sampled mean."""
    error = sample.std(ddof=1) / np.sqrt(runs)
    assert abs(sample.mean() - expected) < 4.5 * error, (sample.mean(), expected)
    return sample.mean(), error


def exponential(n):
    return rng.exponential(mean_area, n)


quantiles = (np.arange(2000) + 0.5) / 2000
cases = {
    "equal areas": (lambda n: np.full(n, mean_area), np.array([mean_area])),
    "exponential": (exponential, -mean_area * np.log(1 - quantiles)),
    "3/4 no track": (lambda n: rng.choice([0, 0, 0, 4 * mean_area], n),
                     np.array([0, 0, 0, 4 * mean_area])),
}
second_moments = {"equal areas": mean_area**2, "exponential": 2 * mean_area**2,
                  "3/4 no track": 4 * mean_area**2}

# Mean overlap of a disc with its shifted copy gives the covariance.
r = np.arange(0, 15, 0.01)
shift = np.minimum(np.arange(pixels), pixels - np.arange(pixels)) * side / pixels
shift_r = np.hypot(shift[:, None], shift[None, :])
table = {}
for name, (draw, areas) in cases.items():
    radii = np.sqrt(areas / np.pi)
    ratio = np.minimum(r[:, None] / (2 * np.maximum(radii, 1e-12)), 1)
    overlap = (2 * radii**2 * (np.arccos(ratio)
                               - ratio * np.sqrt(1 - ratio**2))).mean(axis=1)
    moment = trapezoid(2 * np.pi * r * overlap, r)
    # one per cent allows for the finite set of quantiles
    assert abs(moment / second_moments[name] - 1) < 0.01
    pixel_cov = np.exp(-2 * mu) * np.expm1(fluence * np.interp(shift_r, r, overlap))
    sd_pixel = np.sqrt(pixel_cov.mean())
    integral = trapezoid(2 * np.pi * r * np.expm1(fluence * overlap), r)
    sd_100 = np.exp(-mu) * np.sqrt(integral) / 100.0
    sample = simulate(draw)
    mean, error = check_mean(sample, f_law)
    sd_sample = sample.std(ddof=1)
    # a sampled deviation from 1000 runs scatters by two to three per cent
    assert abs(sd_sample / sd_pixel - 1) < 0.12
    sd_area = np.sqrt(second_moments[name] - mean_area**2)
    table[name] = (sd_area, mean, error, sd_sample, sd_pixel, sd_100)

# Other track shape and other fluence.
ellipse_mean, ellipse_error = check_mean(simulate(exponential, stretched=True), f_law)
low_fluence = 0.1
low_law = 1 - np.exp(-low_fluence * mean_area)
low_mean, low_error = check_mean(simulate(exponential, dose=low_fluence), low_law)

# One random area shared by all ions breaks the independence.
shared_law = mu / (1 + mu)
shared_sample = simulate(lambda n: np.full(n, rng.exponential(mean_area)))
shared_mean, shared_error = check_mean(shared_sample, shared_law)
assert shared_mean + 5 * shared_error < f_law

# The area of the mean radius is not the mean area.
mean_radius = quad(lambda a: np.sqrt(a / np.pi) * np.exp(-a / mean_area) / mean_area,
                   0, np.inf)[0]
radius_variance = mean_area / np.pi - mean_radius**2
area_of_mean_radius = np.pi * mean_radius**2
f_wrong = 1 - np.exp(-fluence * area_of_mean_radius)
assert table["exponential"][1] - f_wrong > 10 * table["exponential"][2]

# Neglected effect: a halo as large as the core turns amorphous on a second hit.
halo_area = mean_area
halo_law = 1 - np.exp(-fluence * (mean_area + halo_area)) * (1 + fluence * halo_area)
halo_mean, halo_error = check_mean(simulate(exponential, halo_ratio=1.0), halo_law)

# Neglected effect: a rim of fixed thickness recrystallizes in every track.
rim = 0.1


def surviving(area):
    return np.pi * np.maximum(np.sqrt(area / np.pi) - rim, 0)**2


rim_equal = surviving(mean_area)
rim_exponential = quad(lambda a: surviving(a) * np.exp(-a / mean_area) / mean_area,
                       np.pi * rim**2, np.inf)[0]
f_rim_equal = 1 - np.exp(-fluence * rim_equal)
f_rim_exponential = 1 - np.exp(-fluence * rim_exponential)
rim_mean, rim_error = check_mean(simulate(lambda n: surviving(exponential(n))),
                                 f_rim_exponential)

# Neglected effect: mean area varies linearly by +-50 per cent through the layer.
swing = 0.5
f_depth = quad(lambda u: 0.5 * (1 - np.exp(-mu * (1 + swing * u))), -1, 1)[0]
assert abs(f_depth - (1 - np.exp(-mu) * np.sinh(swing * mu) / (swing * mu))) < 1e-10
dose_error = 0.02
f_dose = 1 - np.exp(-mu * (1 + dose_error))

# Rough energy estimate of the track area, and surface loss by sputtering.
lattice = constants.value("lattice parameter of silicon") * 1e9
atom_density = 8 / lattice**3
damage_energy, damage_depth, energy_per_atom = 70e3, 70.0, 12.0
area_estimate = damage_energy / (energy_per_atom * atom_density * damage_depth)
sputter_yield = 2.0
recession = fluence * sputter_yield / atom_density
shifts = {"second-hit halo": halo_law - f_law,
          "rim recovery, equal areas": f_rim_equal - f_law,
          "rim recovery, exponential": f_rim_exponential - f_law,
          "depth variation": f_depth - f_law,
          "dose error": f_dose - f_law}
largest = max(shifts, key=lambda key: abs(shifts[key]))

print(f"Rough damage energy per ion: {damage_energy:.0f} eV")
print(f"Rough damaged depth: {damage_depth:.0f} nm")
print(f"Rough amorphization energy: {energy_per_atom:.0f} eV per atom")
print(f"Silicon atom density: {atom_density:.1f} nm^-3")
print(f"Track area from energy estimate: {area_estimate:.2f} nm^2")
print(f"Model mean track area: {mean_area:.2f} nm^2")
print(f"Fluence: {fluence_cm2:.1e} cm^-2 = {fluence:.2f} nm^-2")
print(f"Mean number of tracks over a point: {mu:.3f}")
print(f"Amorphous fraction from the law: {f_law:.4f}")
print(f"Fluence for fraction 0.5: {np.log(2) / mean_area * 1e14:.3e} cm^-2")
print(f"Fluence for fraction 0.9: {np.log(10) / mean_area * 1e14:.3e} cm^-2")
print(f"Ring, 5 cells, 3 ions, law: {ring_law} = {float(ring_law):.3f}")
print("Ring, lengths {2}, {1,3}, {0,4}:", ", ".join(map(str, ring_results)))
print(f"Simulated surfaces per case: {runs}, side {side:.0f} nm")
for name, (sd_area, mean, error, sd_s, sd_p, sd_100) in table.items():
    print(f"{name}: standard deviation of area {sd_area:.2f} nm^2")
    print(f"  simulated mean fraction {mean:.4f} +- {error:.4f}")
    print(f"  spread of fraction, 20 nm side: simulated {sd_s:.4f}, formula {sd_p:.4f}")
    print(f"  spread of fraction, 100 nm side: formula {sd_100:.4f}")
print(f"Elongated tracks, simulated fraction: {ellipse_mean:.4f} +- {ellipse_error:.4f}")
print(f"Fluence {low_fluence * 1e14:.1e} cm^-2, law: {low_law:.4f}")
print(f"  simulated, exponential areas: {low_mean:.4f} +- {low_error:.4f}")
print(f"Shared exponential area, formula: {shared_law:.4f}")
print(f"  simulated: {shared_mean:.4f} +- {shared_error:.4f}")
print(f"Exponential areas, mean radius: {mean_radius:.4f} nm")
print(f"  standard deviation of radius: {np.sqrt(radius_variance):.4f} nm")
print(f"  area of the mean radius: {area_of_mean_radius:.4f} nm^2")
print(f"  wrong fraction from that area: {f_wrong:.4f}")
print(f"Halo mean area: {halo_area:.2f} nm^2, fraction by formula: {halo_law:.4f}")
print(f"  simulated: {halo_mean:.4f} +- {halo_error:.4f}")
print(f"Recrystallized rim: {rim:.2f} nm")
print(f"  surviving mean area, equal areas: {rim_equal:.4f} nm^2")
print(f"  surviving mean area, exponential: {rim_exponential:.4f} nm^2")
print(f"  fraction, equal areas: {f_rim_equal:.4f}")
print(f"  fraction, exponential: {f_rim_exponential:.4f}")
print(f"  simulated, exponential: {rim_mean:.4f} +- {rim_error:.4f}")
print(f"Depth swing of mean area +-{swing:.0%}, layer fraction: {f_depth:.4f}")
print(f"Dose error +{dose_error:.0%}, fraction: {f_dose:.4f}")
for name, value in shifts.items():
    print(f"Shift of fraction, {name}: {value:+.4f}")
print(f"Largest of these five shifts: {largest}")
print(f"Sputter yield {sputter_yield:.0f} atoms per ion, recession: {recession:.4f} nm")
print("checks complete")
```

Running it gives:

```
Rough damage energy per ion: 70000 eV
Rough damaged depth: 70 nm
Rough amorphization energy: 12 eV per atom
Silicon atom density: 49.9 nm^-3
Track area from energy estimate: 1.67 nm^2
Model mean track area: 2.00 nm^2
Fluence: 4.0e+13 cm^-2 = 0.40 nm^-2
Mean number of tracks over a point: 0.800
Amorphous fraction from the law: 0.5507
Fluence for fraction 0.5: 3.466e+13 cm^-2
Fluence for fraction 0.9: 1.151e+14 cm^-2
Ring, 5 cells, 3 ions, law: 98/125 = 0.784
Ring, lengths {2}, {1,3}, {0,4}: 98/125, 98/125, 98/125
Simulated surfaces per case: 1000, side 20 nm
equal areas: standard deviation of area 0.00 nm^2
  simulated mean fraction 0.5507 +- 0.0010
  spread of fraction, 20 nm side: simulated 0.0308, formula 0.0316
  spread of fraction, 100 nm side: formula 0.0063
exponential: standard deviation of area 2.00 nm^2
  simulated mean fraction 0.5499 +- 0.0014
  spread of fraction, 20 nm side: simulated 0.0443, formula 0.0436
  spread of fraction, 100 nm side: formula 0.0087
3/4 no track: standard deviation of area 3.46 nm^2
  simulated mean fraction 0.5511 +- 0.0020
  spread of fraction, 20 nm side: simulated 0.0622, formula 0.0628
  spread of fraction, 100 nm side: formula 0.0125
Elongated tracks, simulated fraction: 0.5508 +- 0.0014
Fluence 1.0e+13 cm^-2, law: 0.1813
  simulated, exponential areas: 0.1802 +- 0.0012
Shared exponential area, formula: 0.4444
  simulated: 0.4466 +- 0.0089
Exponential areas, mean radius: 0.7071 nm
  standard deviation of radius: 0.3696 nm
  area of the mean radius: 1.5708 nm^2
  wrong fraction from that area: 0.4665
Halo mean area: 2.00 nm^2, fraction by formula: 0.6366
  simulated: 0.6399 +- 0.0016
Recrystallized rim: 0.10 nm
  surviving mean area, equal areas: 1.5301 nm^2
  surviving mean area, exponential: 1.5870 nm^2
  fraction, equal areas: 0.4578
  fraction, exponential: 0.4700
  simulated, exponential: 0.4691 +- 0.0013
Depth swing of mean area +-50%, layer fraction: 0.5386
Dose error +2%, fraction: 0.5578
Shift of fraction, second-hit halo: +0.0859
Shift of fraction, rim recovery, equal areas: -0.0929
Shift of fraction, rim recovery, exponential: -0.0807
Shift of fraction, depth variation: -0.0121
Shift of fraction, dose error: +0.0071
Largest of these five shifts: rim recovery, equal areas
Sputter yield 2 atoms per ion, recession: 0.0160 nm
checks complete
```
